# Does minimizing the squared gradient find a saddle safely?

Q: A transition state is a maximum of the energy along one direction and a minimum along the others, so a minimizer slides off it. My remedy is to minimize the squared gradient instead of the energy. It is never negative and it is zero at the saddle, so the saddle becomes the bottom of a bowl, and a descent method cannot slide off a bottom. I consider this the safe way to run a single-ended search. Do you see anything wrong with it?

A: The saddle does become the bottom of a bowl. Whether that makes the search safe depends on what other bowls exist and on their shape, and both follow from two derivatives. Let $E(\mathbf x)$ be a smooth energy of $N$ coordinates with the Euclidean scalar product. Write $g_i=\partial_iE$ for the gradient (the force is $-\mathbf g$), $H_{ij}=\partial_i\partial_jE$ for the Hessian with eigenvalues $\lambda$, and $E_{ijk}=\partial_i\partial_j\partial_kE$. The index of a stationary point is the number of negative $\lambda$, and a transition state has index one. Your objective is

$$F=\tfrac12|\mathbf g|^2=\tfrac12\sum_k g_k^2 .$$

The chain rule with $\partial_ig_k=H_{ik}$ gives

$$\partial_iF=\sum_k g_k\,\partial_ig_k=\sum_kH_{ik}g_k,\qquad \nabla F=H\mathbf g .$$

The product rule, with $\partial_jg_k=H_{kj}$ and $\partial_jH_{ik}=E_{ijk}$, gives

$$\partial_i\partial_jF=\sum_kH_{ik}H_{kj}+\sum_kg_kE_{ijk},\qquad \nabla^2F=M\equiv H^2+T,\quad T_{ij}=\sum_kg_kE_{ijk}.$$

The program printed below tests both identities symbolically for an arbitrary function of two variables.

Q: At the saddle $\mathbf g=0$, so $T=0$ and $M=H^2$. Its eigenvalues are $\lambda^2>0$. That is my bowl.

A: It is, provided no $\lambda$ vanishes. Your argument never used the signs of the $\lambda$, though. It holds word for word at a minimum of $E$, at a maximum and at a saddle of any index. Each of them has $F=0$, the lowest value $F$ can take, and a positive definite $M$. The blindness is exact: replacing $E$ by $-E$ turns $\mathbf g$ into $-\mathbf g$ and leaves $F$ unchanged at every point, while it turns index $m$ into index $N-m$. So $F$ cannot tell a minimum from a maximum, or index one from index $N-1$. More generally, at any nondegenerate stationary point the value $F=0$ and the curvature $H^2$ depend on the $\lambda$ only through $\lambda^2$, so nothing in the bowl singles out index one. A single-ended search started close to the reactant minimum is started inside one of the bowls that you do not want.

Q: A molecule has vanishing eigenvalues everywhere, from translation and rotation. Does that spoil your "provided"?

A: They have to be projected out, and they do no further harm. For a uniform translation $\boldsymbol\tau$, invariance means $\mathbf g\cdot\boldsymbol\tau=0$ at every geometry, and differentiating this gives $H\boldsymbol\tau=0$. For an infinitesimal rotation with antisymmetric generator $\Omega$, invariance means $\mathbf g\cdot\Omega\mathbf x=0$ everywhere. Differentiating gives $H\Omega\mathbf x+\Omega^{T}\mathbf g=0$, so the rotations are null vectors of $H$ where $\mathbf g=0$. A nonlinear molecule therefore has six null vectors at a stationary point. The gradient is orthogonal to all six rigid motions at every geometry, so it can never be one of them. The function $F$ has the same invariances as $E$. Where $\mathbf g\ne0$, the relation $H\Omega\mathbf x=-\Omega^T\mathbf g$ couples the rotations to the internal directions at first order in $|\mathbf g|$, so for a molecule in Cartesian coordinates the symbol $H_\perp^2$ used below means the block of the full $H^2$ on the internal directions. From here on $N$ counts internal directions, and "nondegenerate" or "positive definite" refers to those.

Q: I accept that I may land on a minimum of $E$. I compute the Hessian at the end, see the index, and start again. At least every run ends on a true stationary point.

A: A descent on $F$ stops where $\nabla F=H\mathbf g=0$. This has two kinds of solution. One is $\mathbf g=0$. The other is $\mathbf g\neq0$ with $\mathbf g$ an eigenvector of $H$ of eigenvalue zero: the force is finite, and it points along a direction in which the energy has no curvature. One dimension shows it plainly. There $F'=E'E''$, which vanishes at every inflection point of $E$, whatever the slope.

Q: In one dimension a zero of $E''$ is easy to meet. In many dimensions you need a zero eigenvalue and also the gradient lined up with its eigenvector. That looks like an accident that a small change of the surface would remove.

A: Count the conditions. A zero eigenvalue is one equation, $\det H=0$. Aligning a direction with a given line in $N$ dimensions is $N-1$ equations. That makes $N$ equations for $N$ unknown coordinates, the same count as for $\mathbf g=0$, so isolated solutions are to be expected. Counting does not prove that a solution exists on a given surface, but persistence can be proved. The Jacobian of the map $\mathbf x\mapsto H\mathbf g$ is $M$. If $M$ is nonsingular at a solution $\mathbf x^*$, the implicit function theorem says that a change of $E$ that is small together with its first three derivatives moves the solution a little and does not destroy it. The matrix $M$ can be nonsingular although $H^2$ is singular there, because $T\ne0$ when $\mathbf g\neq0$.

Q: So every such point is a trap?

A: No, and the statement has to be made with care. Such a point is stationary for $F$. It is a strict local minimum if $M$ is positive definite, and it is not a minimum if $M$ has a negative direction. In one dimension $F''=E''^2+E'E'''$, which at an inflection point is $E'E'''$. Take the dimensionless double well $E=\tfrac14(x^2-1)^2$, with $E'=x^3-x$, $E''=3x^2-1$ and $E'''=6x$. The inflections lie at $x^2=\tfrac13$, where $E'E'''=6x^2(x^2-1)=2\cdot(-\tfrac23)=-\tfrac43$. They are maxima of $F$, the places where the force is strongest between the well and the barrier top. A minimum needs $E'E'''>0$, which means that $|E'|$ passes through a nonzero local minimum. The slope slackens and picks up again without changing sign, and the energy profile has a shoulder.

In $N$ dimensions let $\mathbf v=\mathbf g/|\mathbf g|$ at $\mathbf x^*$, so that $H\mathbf v=0$, and assume that $\mathbf v$ is the only null direction. A subscript $v$ on $E$ means contraction of a derivative index with $\mathbf v$, and $\perp$ marks the space orthogonal to $\mathbf v$. Since $g_k=|\mathbf g|v_k$, we have $T_{ij}=|\mathbf g|E_{ijv}$. Since $H^2\mathbf v=0$, the blocks of $M$ that involve $\mathbf v$ come from $T$ alone:

$$a=\mathbf v^TM\mathbf v=|\mathbf g|E_{vvv},\qquad \mathbf b=M_{\perp v}=|\mathbf g|E_{\perp vv},\qquad D=M_{\perp\perp}=H_\perp^2+|\mathbf g|E_{\perp\perp v}.$$

For a displacement $\mathbf z=t\mathbf v+\boldsymbol\eta$ with $\boldsymbol\eta\perp\mathbf v$, the quadratic form is $\mathbf z^TM\mathbf z=at^2+2t\,\mathbf b\cdot\boldsymbol\eta+\boldsymbol\eta^TD\boldsymbol\eta$. If $D$ has a negative direction, the point is not a minimum. If $D$ is positive definite, complete the square by adding and subtracting $t^2\mathbf b^TD^{-1}\mathbf b$:

$$\mathbf z^TM\mathbf z=(\boldsymbol\eta+tD^{-1}\mathbf b)^TD(\boldsymbol\eta+tD^{-1}\mathbf b)+St^2,\qquad S=a-\mathbf b^TD^{-1}\mathbf b .$$

The first term is never negative and can be made zero for any $t$ by the choice $\boldsymbol\eta=-tD^{-1}\mathbf b$. Hence $S>0$ gives a strict local minimum of $F$ with $F>0$, which is the spurious minimum. $S<0$ gives a saddle of $F$, and $S=0$ leaves the question to higher orders. Because $\mathbf b^TD^{-1}\mathbf b\ge0$, a positive $S$ requires $E_{vvv}>0$. When the residual force is small and $H_\perp$ is stiff, $a$ is of first order in $|\mathbf g|$ and the subtracted term of second order, so to leading order the sign of $E_{vvv}$ decides.

Q: Does such a point mean anything physically, or is it a product of squaring?

A: Both. Its location depends on the metric used in $F$. Under a linear change of coordinates $\mathbf x=L\boldsymbol\xi$, such as mass weighting, the gradient becomes $L^T\mathbf g$ and the Hessian $L^THL$, so the condition becomes $L^THLL^T\mathbf g=0$, that is $H(LL^T\mathbf g)=0$. This is solved at a different point of the set $\det H=0$ unless $LL^T$ happens to leave the direction of $\mathbf g$ alone. True stationary points do not move under such a change.

The physical content appears when a constant external force is applied. Let $\mathbf g^*$ be the gradient at $\mathbf x^*$ and tilt the surface to $E_\sigma=E-\sigma\,\mathbf g^*\cdot\mathbf x$. The tilt is linear, so the Hessian is still $H$, and stationary points satisfy $\mathbf g(\mathbf x)=\sigma\mathbf g^*$. Put $\mathbf x=\mathbf x^*+\mathbf z$ with $\mathbf z=t\mathbf v+\boldsymbol\eta$ and expand, using $H\mathbf v=0$:

$$g_i(\mathbf x)=g_i^*+(H\boldsymbol\eta)_i+\tfrac12\sum_{jk}E_{ijk}z_jz_k+\dots$$

The right side $\sigma\mathbf g^*$ has no component orthogonal to $\mathbf v$, so the orthogonal part of the equation reads $H_\perp\boldsymbol\eta+\tfrac12E_{\perp vv}t^2+\dots=0$. With $H_\perp$ invertible, $\boldsymbol\eta$ is of order $t^2$. In the component along $\mathbf v$ the term $\mathbf v^TH\boldsymbol\eta$ vanishes, and the terms containing $\boldsymbol\eta$ are of order $t^3$ or higher, which leaves

$$\tfrac12E_{vvv}t^2=(\sigma-1)|\mathbf g^*|,\qquad t=\pm\left[\frac{2(\sigma-1)|\mathbf g^*|}{E_{vvv}}\right]^{1/2}$$

to leading order in $\sigma-1$. At a spurious minimum $E_{vvv}>0$. There is then no stationary point near $\mathbf x^*$ for $\sigma$ slightly below one, and a pair for $\sigma$ slightly above one. First-order perturbation theory gives the soft eigenvalue at displacement $t\mathbf v$ as

$$\lambda_{\rm soft}=\mathbf v^T\left[H(\mathbf x)-H(\mathbf x^*)\right]\mathbf v=E_{vvv}\,t+O(t^2).$$

It has opposite signs on the two members of the pair, while the other eigenvalues keep their signs, so the indices differ by one. A spurious minimum marks a place where a pair of stationary points, for instance an intermediate and its barrier, would be born if the surface were tilted by the force $\mathbf g^*$. On the untilted surface only the slack in the slope remains. For $E_{vvv}<0$ the same formula puts the pair at $\sigma<1$. Pulling harder then merges and destroys the pair, and such a point is not a minimum of $F$.

Q: I would like a surface on which all of this can be checked by hand.

A: Take a curved valley in two dimensions with round model parameters, energies in eV and lengths in Å:

$$E=V(x)+\tfrac12kw^2,\qquad w=y-c(x+1)^2,\qquad V'(x)=A(x^2-1)(x-2)(x^2+\epsilon),$$

with $A=1$ eV/Å$^6$, $\epsilon=0.1$ Å$^2$, $k=20$ eV/Å$^2$, $c=0.2$ Å$^{-1}$ and $V(-1)=0$. The factor $x^2+\epsilon$ has no real zero but is small near $x=0$, which makes a shoulder. Let $s=2c(x+1)$ be the slope of the valley floor, so that $\partial_xw=-s$, $\partial_yw=1$ and $s'=2c$. Then

$$g_x=V'-ksw,\qquad g_y=kw,$$

$$H_{xx}=V''+ks^2-2ckw,\qquad H_{xy}=-ks,\qquad H_{yy}=k .$$

In $H_{xx}$ the term $ks^2$ comes from differentiating $w$ and the term $-2ckw$ from differentiating $s$. The condition $\mathbf g=0$ needs $w=0$ and $V'=0$, which gives three points. At $(-1,0)$ Å there is a minimum with $E=0$ and eigenvalues $6.60$ and $20.00$ eV/Å$^2$. At $(2,1.8)$ Å there is a minimum with $E=-0.225$ eV and eigenvalues $4.33$ and $56.77$ eV/Å$^2$. At $(1,0.8)$ Å, with $E=0.800$ eV, only the derivative of the vanishing factor $x^2-1$ survives, so $V''=A\cdot2\cdot(-1)\cdot1.1=-2.2$ eV/Å$^2$. With $s=0.8$ this gives $H_{xx}=-2.2+12.8=10.6$, $H_{xy}=-16$ and $H_{yy}=20$. The trace is $30.6$, the determinant is $212-256=-44$, and the eigenvalues are $15.3\pm(15.3^2+44)^{1/2}$, that is $-1.376$ and $31.976$ eV/Å$^2$. This is the saddle you want.

Now solve $H\mathbf g=0$. The second row is $-ks\,g_x+k\,g_y=0$, so $g_y=sg_x$. Inserting this in the first row, $H_{xx}g_x-ks\,g_y=0$, cancels the $ks^2$ term and leaves $(V''-2ckw)g_x=0$. If $g_x=0$ then $g_y=0$, so for $\mathbf g\ne0$ we need $V''=2ckw=2cg_y$. From $g_x=V'-sg_y=V'-s^2g_x$ follow $g_x=V'/(1+s^2)$ and $g_y=sV'/(1+s^2)$, and the condition becomes a polynomial equation of degree six in $x$ alone:

$$V''(1+s^2)=2csV' .$$

Its real roots, found numerically, are four: $x=-0.70322$, $0.03671$, $0.58276$ and $1.65248$ Å. At each the program differentiates $F$ numerically in extended precision and tests that its gradient vanishes while $|\mathbf g|>0.1$ eV/Å, and that the numerical Hessian of $F$ equals $H^2+T$.

Q: Which of the four are minima?

A: The third derivatives are $E_{xxx}=V'''+4cks+2cks=V'''+6cks$, $E_{xxy}=-2ck$ and $E_{xyy}=E_{yyy}=0$. The direction is $\mathbf v=\pm(1,s)/(1+s^2)^{1/2}$ with the sign of $V'$. The contraction is $E_{xxx}+3sE_{xxy}=V'''+6cks-6cks=V'''$, so

$$E_{vvv}=\frac{\operatorname{sign}(V')\,V'''}{(1+s^2)^{3/2}} .$$

Take the root $x=0.03671$ Å. There $s=0.4\times1.03671=0.41468$ and $1+s^2=1.17196$. The slope is $V'=(-0.99865)(-1.96329)(0.10135)=0.1987$ eV/Å, so $g_x=0.1987/1.17196=0.16955$ eV/Å, $g_y=sg_x=0.07031$ eV/Å and $|\mathbf g|=0.18355$ eV/Å. The point lies $w=g_y/k=0.00352$ Å off the floor, at $y=0.21495+0.00352=0.21847$ Å. Expanding, $V'=x^5-2x^4-0.9x^3+1.8x^2-0.1x+0.2$, so $V'''=20x^3-24x^2-5.4x+3.6=3.3704$ eV/Å$^3$ and $E_{vvv}=3.3704/1.2687=2.6565$ eV/Å$^3$. Then $a=0.18355\times2.6565=0.4876$ eV$^2$/Å$^4$. The nonzero eigenvalue of $H$ equals the trace, which is $k(1+s^2)=23.439$ eV/Å$^2$ because $V''-2ckw=0$. Its square, $549.4$, makes up nearly all of the printed $D=550.61$, and $b=-1.5586$, both in eV$^2$/Å$^4$. Therefore

$$S=0.4876-\frac{1.5586^2}{550.61}=0.4876-0.0044=0.4832\ \text{eV}^2/\text{Å}^4>0 .$$

This is a true local minimum of $F$, with $F=\tfrac12(0.18355)^2=0.016845$ eV$^2$/Å$^2$ and $E=0.516$ eV. At the other three roots $S=-9.095$, $-0.788$ and $-7.417$ eV$^2$/Å$^4$ with $D>0$, so they are saddles of $F$. One of the four points with $H\mathbf g=0$, $\mathbf g\neq0$ is a trap.

This model allows a second route. At fixed $x$, $F=\tfrac12[(V'-sg_y)^2+g_y^2]$ is a parabola in $g_y=kw$. Setting its derivative $-s(V'-sg_y)+g_y$ to zero gives $g_y=sV'/(1+s^2)$ again, and the lowest value at fixed $x$ is

$$\phi(x)=\tfrac12\,\frac{V'^2+s^2V'^2}{(1+s^2)^2}=\frac{V'^2}{2(1+s^2)} .$$

Its derivative is $\phi'=V'\,[V''(1+s^2)-2csV']/(1+s^2)^2$, which vanishes at the three true stationary points and at the four roots, and nowhere else. Let $y_m(x)$ be the minimizing $y$. From $F_y=0$ along that curve, $F_{xy}+F_{yy}y_m'=0$, and $\phi'=F_x$ gives $\phi''=F_{xx}+F_{xy}y_m'=F_{xx}-F_{xy}^2/F_{yy}=\det M/M_{yy}$. With $M_{yy}>0$ the sign of $\phi''$ decides the character of the point. The program tests this identity, and tests that $S$, $\phi''$ and the lowest eigenvalue of the numerical Hessian of $F$ agree in sign at all four roots. At the trap $\phi''=0.5675$ eV$^2$/Å$^4$. It differs in size from $S$ because it is a curvature per unit $x$, whereas $S$ is per unit length along $\mathbf v$.

The fold can be checked here as well. For $\sigma-1=10^{-3}$, $t=(2\times10^{-3}\times0.18355/2.6565)^{1/2}=0.011755$ Å, so the pair should be $2t=0.02351$ Å apart. Solving $\mathbf g=\sigma\mathbf g^*$ directly gives $0.02351$ Å. The program tests this to one per cent of the formula value, tests that the pair has indices zero and one, and tests that there is no solution within $0.2$ Å in $x$ for $\sigma-1=-10^{-3}$.

Minimizing $F$ is blind to the index of a stationary point and can also end at a spurious minimum where the force is finite, as the model surface shows. What remains is how large that trap's basin is, how other methods behave there, and what squaring the gradient costs in conditioning even near the right saddle.
